# Mean path of equal-mass hard spheres slowing down to a cutoff: verification in Python

```python
# RESULT UNDER TEST
# An atom slows down by hard-sphere collisions with atoms of equal mass at rest.
# With a constant mean free path mfp, its mean path from energy E until the
# collision that leaves it below Ec is
#     R = mfp * (1 + ln(E/Ec)),
# whereas continuous slowing down (CSDA) gives 2 * mfp * ln(E/Ec).
# Symbols: x = ln(E/Ec); gamma = largest fractional energy loss per collision;
# xi = mean loss of ln(E) per collision; D = centre distance at contact.
# Energies are in eV, lengths in nm, densities in nm^-3.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import poisson

E0, Ec, mfp, density = 1000.0, 20.0, 1.0, 50.0
Z, mass_u, temperature = 14, 28.086, 300.0
x0 = np.log(E0 / Ec)
contact = np.sqrt(1.0 / (np.pi * density * mfp))


def path_formula(energy, cutoff):
    return mfp * (1.0 + np.log(energy / cutoff))


def follow_atoms(count, drag, seed):
    """3D simulation from contact geometry; drag c means dE/ds = -c sqrt(E)."""
    rng = np.random.default_rng(seed)
    velocity = np.zeros((count, 3))
    velocity[:, 2] = np.sqrt(E0)          # speed in units of sqrt(energy)
    path, depth = np.zeros(count), np.zeros(count)
    hits = np.zeros(count, dtype=int)
    final_energy = np.zeros(count)
    alive = np.arange(count)
    while alive.size:
        v = velocity[alive]
        speed = np.linalg.norm(v, axis=1)
        direction = v / speed[:, None]
        flight = rng.exponential(mfp, alive.size)
        stopped = np.zeros(alive.size, dtype=bool)
        if drag > 0:
            limit = 2.0 * (speed - np.sqrt(Ec)) / drag
            stopped = flight >= limit
            flight = np.minimum(flight, limit)
        path[alive] += flight
        depth[alive] += flight * direction[:, 2]
        speed = speed - 0.5 * drag * flight
        final_energy[alive[stopped]] = Ec
        go = ~stopped
        alive, direction, speed = alive[go], direction[go], speed[go]
        # Random impact point on the disc of radius D fixes the line of centres.
        b_squared = rng.random(alive.size)
        azimuth = 2 * np.pi * rng.random(alive.size)
        helper = np.zeros_like(direction)
        steep = np.abs(direction[:, 2]) > 0.9
        helper[steep, 0] = 1.0
        helper[~steep, 2] = 1.0
        side1 = np.cross(direction, helper)
        side1 /= np.linalg.norm(side1, axis=1)[:, None]
        side2 = np.cross(direction, side1)
        sideways = (np.cos(azimuth)[:, None] * side1
                    + np.sin(azimuth)[:, None] * side2)
        centres = (np.sqrt(1 - b_squared)[:, None] * direction
                   + np.sqrt(b_squared)[:, None] * sideways)
        v = speed[:, None] * direction
        # Equal masses: the component along the line of centres is given away.
        v = v - np.sum(v * centres, axis=1)[:, None] * centres
        energy = np.sum(v * v, axis=1)
        velocity[alive] = v
        final_energy[alive] = energy
        hits[alive] += 1
        alive = alive[energy >= Ec]
    return path, depth, hits, final_energy


def solve_balance(x_end, gamma, steps, free_path):
    """Trapezoidal solution of the first-collision balance on a grid in ln(E/Ec)."""
    if gamma < 1:
        width = -np.log(1 - gamma)
        h, reach = width / steps, steps
        size = int(np.ceil(x_end / h)) + 1
    else:
        h, reach, size = x_end / steps, steps, steps + 1
    grid = h * np.arange(size)
    kernel = np.exp(-h * np.arange(reach + 1)) / gamma
    source = np.array([free_path(Ec * np.exp(u)) for u in grid])
    result = np.zeros(size)
    result[0] = source[0]
    for i in range(1, size):
        last = min(i, reach)
        total = 0.5 * kernel[last] * result[i - last]
        if last > 1:
            total += np.dot(kernel[1:last], result[i - last + 1:i][::-1])
        result[i] = (source[i] + h * total) / (1 - 0.5 * h * kernel[0])
    return np.interp(x_end, grid, result)


# Main simulation against the derived formulas
count = 300000
path, depth, hits, final_energy = follow_atoms(count, 0.0, 12345)
R = path_formula(E0, Ec)
path_error = path.std() / np.sqrt(count)
depth_error = depth.std() / np.sqrt(count)
depth_formula = mfp * (3 - 2 * np.sqrt(Ec / E0))
spread_formula = mfp * np.sqrt(1 + 2 * x0)
overshoot = np.log(Ec / final_energy).mean()
assert abs(path.mean() - R) < 5 * path_error
assert abs(depth.mean() - depth_formula) < 5 * depth_error
assert abs(path.std() / spread_formula - 1) < 0.01
assert abs(hits.mean() - (1 + x0)) < 5 * hits.std() / np.sqrt(count)
assert abs(overshoot - 1) < 5 / np.sqrt(count)
for k in range(1, 12):
    assert abs(np.mean(hits == k) - poisson.pmf(k - 1, x0)) < 0.005

# Deterministic solution of the balance at several energies
energies = [20.0, 30.0, Ec * np.e, 100.0, 300.0, 1000.0]
for energy in energies[1:]:
    solved = solve_balance(np.log(energy / Ec), 1.0, 1500, lambda e: mfp)
    assert abs(solved - path_formula(energy, Ec)) < 1e-4


# CSDA integrated from the geometrical energy loss
def hard_stopping(energy):
    loss = lambda b: 2 * np.pi * b * energy * (1 - (b / contact) ** 2)
    return density * quad(loss, 0, contact)[0]


csda = quad(lambda e: 1 / hard_stopping(e), Ec, E0)[0]
assert abs(csda - 2 * mfp * x0) < 1e-6

# Control case: smaller largest loss brings the CSDA value back
control = []
for gamma, steps in [(1.0, 3000), (0.5, 400), (0.1, 100), (0.02, 40)]:
    solved = solve_balance(x0, gamma, steps, lambda e: mfp)
    csda_gamma = 2 * mfp * x0 / gamma
    if gamma < 1:
        xi = 1 + (1 - gamma) * np.log(1 - gamma) / gamma
        xi_direct = quad(lambda q: -np.log(1 - gamma * q), 0, 1)[0]
        assert abs(xi - xi_direct) < 1e-9
        assert x0 / xi < solved / mfp < (x0 - np.log(1 - gamma)) / xi
    control.append((gamma, solved, csda_gamma, solved / csda_gamma))
ratios = [row[3] for row in control]
assert all(a < b < 1 for a, b in zip(ratios, ratios[1:]))
assert ratios[-1] > 0.99

# Neglected effects: ZBL universal potential for Si-Si
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
bohr = const.physical_constants['Bohr radius'][0] * 1e9       # nm
screening = 0.8854 * bohr / (2 * Z ** 0.23)


def zbl(r):
    s = r / screening
    phi = (0.1818 * np.exp(-3.2 * s) + 0.5099 * np.exp(-0.9423 * s)
           + 0.2802 * np.exp(-0.4029 * s) + 0.02817 * np.exp(-0.2016 * s))
    return coulomb * Z * Z / r * phi


def closest_free_path(energy):
    d = brentq(lambda r: zbl(r) - energy / 2, 1e-3, 2.0)
    return 1 / (np.pi * density * d * d)


varying_path = closest_free_path(E0) + quad(
    lambda u: closest_free_path(Ec * np.exp(u)), 0, x0)[0]
varying_solved = solve_balance(x0, 1.0, 1500, closest_free_path)
assert abs(varying_solved / varying_path - 1) < 1e-4
matching_energy = brentq(lambda e: closest_free_path(e) - mfp, Ec, E0)

nodes, weights = np.polynomial.legendre.leggauss(80)


def deflection(b, energy_cm, potential):
    """Classical centre-of-mass scattering angle for a repulsive potential."""
    r0 = brentq(lambda r: 1 - potential(r) / energy_cm - (b / r) ** 2,
                1e-5, 10.0, xtol=1e-15)
    angle = np.pi / 4 * (nodes + 1)
    u = np.sin(angle)
    g = 1 - potential(r0 / u) / energy_cm - (b * u / r0) ** 2
    integral = np.pi / 4 * np.sum(weights * np.cos(angle) / np.sqrt(g))
    return np.pi - 2 * b / r0 * integral


bare = lambda r: coulomb * Z * Z / r
for b in (0.1, 0.3, 0.8):
    rutherford = 2 * np.arctan(coulomb * Z * Z / (2 * 500.0 * b))
    assert abs(deflection(b, 500.0, bare) - rutherford) < 1e-5


def soft_stopping(energy, b_max=0.8):
    b_values = b_max / 2 * (nodes + 1)
    loss = np.array([energy * np.sin(deflection(b, energy / 2, zbl) / 2) ** 2
                     for b in b_values])
    return density * b_max / 2 * np.sum(weights * 2 * np.pi * b_values * loss)


soft_high, soft_low = soft_stopping(E0), soft_stopping(Ec)
assert abs(soft_stopping(Ec, 1.2) / soft_low - 1) < 0.01

# Lindhard-Scharff electronic drag: dE/ds = -drag * sqrt(E)
bohr_speed = const.alpha * const.c
speed_per_root = np.sqrt(2 * const.e / (mass_u * const.atomic_mass))
drag = (density * 8 * np.pi * coulomb * bohr * Z ** (1 / 6) * Z * Z
        / (2 * Z ** (2 / 3)) ** 1.5 * speed_per_root / bohr_speed)
drag_path, drag_depth, _, _ = follow_atoms(count, drag, 54321)
drag_error = drag_path.std() / np.sqrt(count)
assert drag_path.mean() < R
thermal = const.k * temperature / const.e

print(f"Initial energy E: {E0:.0f} eV")
print(f"Cutoff energy Ec: {Ec:.0f} eV")
print(f"Mean free path: {mfp:.2f} nm")
print(f"Atomic density: {density:.0f} nm^-3")
print(f"Contact distance D: {contact:.4f} nm")
print(f"ln(E/Ec): {x0:.4f}")
print(f"Mean path, formula: {R:.3f} nm")
print(f"Mean path, simulation: {path.mean():.3f} nm")
print(f"Standard error of that mean: {path_error:.3f} nm")
print(f"CSDA path: {csda:.3f} nm")
print(f"CSDA / mean path: {csda / R:.3f}")
print(f"Path standard deviation, formula: {spread_formula:.3f} nm")
print(f"Path standard deviation, simulation: {path.std():.3f} nm")
print(f"Mean collision number, formula: {1 + x0:.3f}")
print(f"Mean collision number, simulation: {hits.mean():.3f}")
print(f"Mean overshoot in ln E, simulation: {overshoot:.3f}")
print(f"Mean depth, formula: {depth_formula:.3f} nm")
print(f"Mean depth, simulation: {depth.mean():.3f} nm")
print(f"Mean path for Ec = {Ec / 2:.0f} eV: {path_formula(E0, Ec / 2):.3f} nm")
print("Energy (eV), mean path (nm), CSDA path (nm):")
for energy in energies:
    print(f"  {energy:7.2f}  {path_formula(energy, Ec):.3f}"
          f"  {2 * mfp * np.log(energy / Ec):.3f}")
print("Largest fractional loss, mean path (nm), CSDA (nm), ratio:")
for row in control:
    print(f"  {row[0]:.2f}  {row[1]:.3f}  {row[2]:.3f}  {row[3]:.4f}")
print(f"ZBL-size free path at E: {closest_free_path(E0):.3f} nm")
print(f"ZBL-size free path at Ec: {closest_free_path(Ec):.3f} nm")
print(f"Energy where it equals the chosen one: {matching_energy:.0f} eV")
print(f"Mean path with ZBL-size free path: {varying_path:.3f} nm")
print(f"Hard-sphere stopping at E: {hard_stopping(E0):.1f} eV/nm")
print(f"ZBL nuclear stopping at E: {soft_high:.1f} eV/nm")
print(f"Hard-sphere stopping at Ec: {hard_stopping(Ec):.1f} eV/nm")
print(f"ZBL nuclear stopping at Ec: {soft_low:.1f} eV/nm")
print(f"Electronic stopping at E: {drag * np.sqrt(E0):.1f} eV/nm")
print(f"Mean path with electronic drag: {drag_path.mean():.3f} nm")
print(f"Standard error of that mean: {drag_error:.3f} nm")
print(f"Mean depth with electronic drag: {drag_depth.mean():.3f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal:.4f} eV")
print(f"kT/Ec: {thermal / Ec:.5f}")
print("finished without a failed check")
```

Printed output:

```
Initial energy E: 1000 eV
Cutoff energy Ec: 20 eV
Mean free path: 1.00 nm
Atomic density: 50 nm^-3
Contact distance D: 0.0798 nm
ln(E/Ec): 3.9120
Mean path, formula: 4.912 nm
Mean path, simulation: 4.911 nm
Standard error of that mean: 0.005 nm
CSDA path: 7.824 nm
CSDA / mean path: 1.593
Path standard deviation, formula: 2.971 nm
Path standard deviation, simulation: 2.969 nm
Mean collision number, formula: 4.912
Mean collision number, simulation: 4.908
Mean overshoot in ln E, simulation: 1.000
Mean depth, formula: 2.717 nm
Mean depth, simulation: 2.719 nm
Mean path for Ec = 10 eV: 5.605 nm
Energy (eV), mean path (nm), CSDA path (nm):
    20.00  1.000  0.000
    30.00  1.405  0.811
    54.37  2.000  2.000
   100.00  2.609  3.219
   300.00  3.708  5.416
  1000.00  4.912  7.824
Largest fractional loss, mean path (nm), CSDA (nm), ratio:
  1.00  4.912  7.824  0.6278
  0.50  13.456  15.648  0.8599
  0.10  76.260  78.240  0.9747
  0.02  389.257  391.202  0.9950
ZBL-size free path at E: 2.661 nm
ZBL-size free path at Ec: 0.288 nm
Energy where it equals the chosen one: 226 eV
Mean path with ZBL-size free path: 6.489 nm
Hard-sphere stopping at E: 500.0 eV/nm
ZBL nuclear stopping at E: 248.0 eV/nm
Hard-sphere stopping at Ec: 10.0 eV/nm
ZBL nuclear stopping at Ec: 40.4 eV/nm
Electronic stopping at E: 27.9 eV/nm
Mean path with electronic drag: 4.440 nm
Standard error of that mean: 0.005 nm
Mean depth with electronic drag: 2.645 nm
Temperature: 300 K
Thermal energy kT: 0.0259 eV
kT/Ec: 0.00129
finished without a failed check
```
